**CPA band splitting for an equiatomic alloy with a semicircular band**

The program tests the result that, within the coherent potential approximation, the band splits when the level difference $\delta$ exceeds the half bandwidth $D$. The site levels are $\pm\delta/2$, $G$ is the averaged local Green's function, and $\Sigma$ is the coherent potential. It asserts the single-site embedding formula against direct inversion of a ring, and the cubic equation for $G$ against a solution of $\langle t\rangle=0$ with an explicit band sum. It also asserts that one root is physical at the sampled energies, and it tests the central density of states, the inner band edge, the pole of $\Sigma$ and the threshold laws. For $D=2$ eV and $\delta=3$ eV the CPA gap is 0.611 eV, and one random-hopping matrix of 1200 sites gives 0.627 eV. Calculations for a chain show a central density of states that is still finite at $\delta=2.6$ eV, where the semicircular band has already split. At $\delta=3.4$ eV, a 600-site chain with a planted 200-site A segment has 26 levels within 0.1 eV of the centre. The segment makes the chain about two-thirds A, so this count can't be set against the CPA density of the equiatomic alloy, which is negligible at the energies sampled there, and it doesn't show states that the CPA misses.

## Numerical check

```python
"""Coherent potential approximation (CPA) for an equiatomic binary alloy.

Result under test: with a semicircular band of half width D and site levels
+delta/2 (A) and -delta/2 (B), the CPA density of states splits at its centre
exactly when delta > D.
Symbols: s = delta/2, a = D^2/4, z = complex energy, G = averaged local
Green's function, Sigma = coherent potential, F = local Green's function of
the effective medium, t = single-site scattering matrix, u = z - a*G.
Energies are in eV; densities of states are per site and per eV.
"""
import numpy as np

D = 2.0
a = D**2 / 4
rng = np.random.default_rng(7)


def cpa_green(z, delta):
    """Root of the CPA cubic with the most negative imaginary part."""
    s = delta / 2
    roots = np.roots([a**2, -2*a*z, z**2 - s**2 + a, -z])
    return roots[np.argmin(roots.imag)]


def dos(energy, delta, eta=1e-9):
    return -cpa_green(energy + 1j*eta, delta).imag / np.pi


def edge(delta, sign):
    """Outer (sign=+1) or inner (sign=-1) positive band edge."""
    s = delta / 2
    y = (a + sign*np.sqrt(a**2 + 8*a*s**2)) / 2
    return np.sqrt(s**2 + y) * (1 + a/y)


def integrate(values, grid):
    return float(np.sum((values[1:] + values[:-1]) * np.diff(grid)) / 2)


# Embedding identity: direct inversion of a ring with one replaced site.
n_ring = 30
ring = np.zeros((n_ring, n_ring), complex)
for i in range(n_ring):
    ring[i, (i+1) % n_ring] = ring[(i+1) % n_ring, i] = D/2
z_test, sigma_test, level = 0.3 + 0.2j, 0.15 - 0.4j, 1.5
medium = np.linalg.inv((z_test - sigma_test)*np.eye(n_ring) - ring)
changed = (z_test - sigma_test)*np.eye(n_ring) - ring
changed[0, 0] = z_test - level
changed = np.linalg.inv(changed)
F0 = medium[0, 0]
hybrid = z_test - sigma_test - 1/F0
t0 = (level - sigma_test) / (1 - (level - sigma_test)*F0)
embed_error = abs(changed[0, 0] - 1/(z_test - level - hybrid))
assert embed_error < 1e-11
assert np.allclose(changed, medium + t0*np.outer(medium[:, 0], medium[0, :]),
                   atol=1e-11)

# Original CPA condition <t> = 0, with F from an explicit band sum.
n_quad = 500
theta = np.arange(1, n_quad+1) * np.pi / (n_quad+1)
band_energy = D*np.cos(theta)
band_weight = 2*np.sin(theta)**2 / (n_quad+1)
delta_test = 3.0
levels = np.array([delta_test/2, -delta_test/2])
sigma = 0j
for _ in range(3000):
    F = np.sum(band_weight / (z_test - sigma - band_energy))
    t_mean = np.mean((levels-sigma) / (1-(levels-sigma)*F))
    sigma += t_mean / (1 + t_mean*F)
F = np.sum(band_weight / (z_test - sigma - band_energy))
t_mean = np.mean((levels-sigma) / (1-(levels-sigma)*F))
G_cubic = cpa_green(z_test, delta_test)
sigma_formula = (delta_test/2)**2 / (z_test - a*G_cubic)
assert abs(t_mean) < 1e-9
assert abs(F - G_cubic) < 1e-8
assert abs(sigma - sigma_formula) < 1e-8
assert abs((z_test - sigma - 1/F) - a*F) < 1e-8

# Exactly one root is physical in the upper half of the energy plane.
for delta in (1.0, 2.0, 3.0):
    for energy in np.linspace(-4, 4, 81):
        z = energy + 0.05j
        r = np.roots([a**2, -2*a*z, z**2-(delta/2)**2+a, -z])
        assert np.sum(r.imag < 0) == 1

# Central density below threshold, and no gap anywhere inside the band.
centre_formula = 2*np.sqrt(D**2 - 1.0**2) / (np.pi*D**2)
centre_cubic = dos(0.0, 1.0)
assert abs(centre_formula - centre_cubic) < 1e-7
for delta in (1.0, 1.9):
    outer = edge(delta, 1)
    assert min(dos(e, delta) for e in np.linspace(-.99*outer, .99*outer, 301)) > .01

# Inner edge above threshold, located by bisection on the density of states.
low, high = 0.0, 1.0
assert dos(low, 3.0) < 1e-6 and dos(high, 3.0) > 0.01
for _ in range(45):
    middle = (low+high)/2
    if dos(middle, 3.0) > 1e-4:
        high = middle
    else:
        low = middle
inner = edge(3.0, -1)
outer = edge(3.0, 1)
gap = 2*inner
assert abs(high - inner) < 1e-5
for delta in (2.02, 2.2, 4.0):
    e_in = edge(delta, -1)
    assert dos(0.9*e_in, delta) < 1e-5 < dos(1.1*e_in, delta)

# Pole of the coherent potential in the gap.
z_small = 1e-5j
sigma_small = (3.0/2)**2 / (z_small - a*cpa_green(z_small, 3.0))
pole_strength = (z_small*sigma_small).real
assert abs(pole_strength - ((3.0/2)**2 - a)) < 1e-5

# Threshold laws.
e_small = 1e-6
critical_dos = dos(e_small, D, 1e-12)
critical_law = np.sqrt(3)/(2*np.pi) * (e_small/a**2)**(1/3)
assert abs(critical_dos/critical_law - 1) < 0.01
kappa = 1e-4
near_gap = 2*edge(D*np.sqrt(1+kappa), -1)
near_law = 2*D*(kappa/3)**1.5
assert abs(near_gap/near_law - 1) < 1e-3

# Norm and species content of the split band.
grid = np.linspace(inner, outer, 4001)
G_grid = np.array([cpa_green(e+1e-9j, 3.0) for e in grid])
upper_weight = integrate(-G_grid.imag/np.pi, grid)
G_A = 1 / (grid + 1e-9j - 1.5 - a*G_grid)
A_share = integrate(-G_A.imag/np.pi, grid)
assert abs(upper_weight - 0.5) < 1e-3

# Alloys with fully connected random hopping, diagonalized directly.
n_sites = 1200
noise = rng.normal(size=(n_sites, n_sites))
hopping = (noise + noise.T) / np.sqrt(2) * D / (2*np.sqrt(n_sites))
np.fill_diagonal(hopping, 0)
species = np.repeat([1.0, -1.0], n_sites//2)
vals, vecs = np.linalg.eigh(hopping + np.diag(1.5*species))
half = n_sites//2
matrix_gap = vals[half] - vals[half-1]
matrix_A_share = np.sum(vecs[:half, half:]**2) / half
assert abs(matrix_gap - gap) < 0.06
assert abs(vals[-1] - outer) < 0.08
assert abs(matrix_A_share - A_share) < 0.01
vals_weak = np.linalg.eigvalsh(hopping + np.diag(0.5*species))
weak_spacing = vals_weak[half] - vals_weak[half-1]
window = 0.3
grid_weak = np.linspace(-window, window, 601)
weak_cpa = integrate(np.array([dos(e, 1.0) for e in grid_weak]), grid_weak)
weak_matrix = np.mean(np.abs(vals_weak) < window)
assert weak_spacing < 0.03
assert abs(weak_cpa - weak_matrix) < 0.01


# Chain band: its CPA threshold differs from that of the semicircle.
def chain_cpa_dos(energy, delta):
    z = energy + 1e-4j
    eps = np.array([delta/2, -delta/2])
    sig = -0.5j
    for _ in range(20000):
        zeta = z - sig
        green = 1/(np.sqrt(zeta-D)*np.sqrt(zeta+D))
        bath = z - sig - 1/green
        average = np.mean(1/(z-eps-bath))
        new = z - bath - 1/average
        change = abs(new-sig)
        sig = 0.5*sig + 0.5*new
        if change < 1e-12*(1+abs(sig)):
            break
    assert change < 1e-7*(1+abs(sig))
    zeta = z - sig
    return -(1/(np.sqrt(zeta-D)*np.sqrt(zeta+D))).imag/np.pi


delta_chain = 2.6
s_chain = delta_chain/2
chain_centre = chain_cpa_dos(0.0, delta_chain)
chain_formula = np.sqrt(D**2-2*s_chain**2)/(np.pi*(D**2-s_chain**2))
assert abs(chain_centre - chain_formula) < 1e-3
assert chain_cpa_dos(0.0, 3.0) < 5e-3
assert dos(0.0, delta_chain) < 1e-6

# Central levels of a chain that a long A segment makes A-rich. The CPA density
# sampled here is for the equiatomic alloy, not for the chain's composition.
delta_rare, rare_window = 3.4, 0.1
rare_cpa = max(chain_cpa_dos(e, delta_rare) for e in (0.0, 0.05, rare_window))
assert rare_cpa < 5e-3
n_chain, n_run = 600, 200
chain_species = rng.permutation(np.repeat([1.0, -1.0], n_chain//2))
chain_species[200:200+n_run] = 1.0
chain = np.diag(delta_rare/2*chain_species)
chain += np.diag(np.full(n_chain-1, D/2), 1) + np.diag(np.full(n_chain-1, D/2), -1)
rare_count = int(np.sum(np.abs(np.linalg.eigvalsh(chain)) < rare_window))
run_levels = delta_rare/2 + D*np.cos(np.arange(1, n_run+1)*np.pi/(n_run+1))
run_count = int(np.sum(np.abs(run_levels) < rare_window))
# Cutting two bonds can move at most four levels out of an energy window.
assert run_count > 4 and rare_count >= run_count - 4

print(f"half bandwidth D = {D:.1f} eV; a = D^2/4 = {a:.2f} eV^2")
print(f"one-site replacement, inversion minus formula = {embed_error:.1e} 1/eV")
print(f"test energy z = {z_test:.2f} eV, level difference = {delta_test:.1f} eV")
print(f"  Sigma from <t>=0 = {sigma:.5f} eV")
print(f"  Sigma from cubic = {sigma_formula:.5f} eV")
print(f"  G from band sum = {F:.5f} 1/eV")
print(f"  G from cubic = {G_cubic:.5f} 1/eV")
print("level difference 1.0 eV:")
print(f"  central DOS, formula = {centre_formula:.5f} per eV per site")
print(f"  central DOS, cubic = {centre_cubic:.5f} per eV per site")
print(f"  outer edge = {edge(1.0, 1):.4f} eV")
print(f"  share of states within +/-{window:.1f} eV, CPA = {weak_cpa:.4f}")
print(f"  same share, random-hopping matrix = {weak_matrix:.4f}")
print(f"  central level spacing of matrix = {weak_spacing:.4f} eV")
print("level difference 2.0 eV (threshold):")
print(f"  outer edge = {edge(2.0, 1):.4f} eV")
print(f"  DOS at {e_small:.0e} eV, cubic = {critical_dos:.6f} per eV per site")
print(f"  DOS at {e_small:.0e} eV, cube-root law = {critical_law:.6f} per eV per site")
print("level difference 3.0 eV:")
y_in = (a - np.sqrt(a**2 + 8*a*1.5**2))/2
print(f"  inner critical point y = {y_in:.5f} eV^2")
print(f"  inner critical point u = {np.sqrt(1.5**2+y_in):.5f} eV")
print(f"  inner edge, formula = {inner:.5f} eV; bisection = {high:.5f} eV")
print(f"  outer edge, formula = {outer:.4f} eV; matrix = {vals[-1]:.4f} eV")
print(f"  gap, CPA = {gap:.4f} eV; matrix = {matrix_gap:.4f} eV")
print(f"  pole strength of Sigma = {pole_strength:.4f} eV^2")
print(f"  states per site in upper subband = {upper_weight:.4f}")
print(f"  A share of upper subband, CPA = {A_share:.4f}")
print(f"  A share of upper subband, matrix = {matrix_A_share:.4f}")
print(f"random-hopping matrix size = {n_sites} sites")
print(f"gap / near-threshold law at kappa={kappa:.0e}: {near_gap/near_law:.6f}")
print(f"chain threshold sqrt(2)*D = {np.sqrt(2)*D:.4f} eV")
print(f"chain, level difference {delta_chain:.1f} eV:")
print(f"  central DOS, CPA iteration = {chain_centre:.5f} per eV per site")
print(f"  central DOS, formula = {chain_formula:.5f} per eV per site")
print(f"chain, level difference {delta_rare:.1f} eV, window +/-{rare_window:.1f} eV:")
print(f"  largest sampled CPA DOS, equiatomic alloy = {rare_cpa:.1e} per eV per site (broadening 1e-4 eV)")
print(f"  chain length = {n_chain} sites, A segment = {n_run} sites")
print(f"  levels in window: isolated segment {run_count}, full chain {rare_count}")
print("no test failed")
```

Printed output:

```
half bandwidth D = 2.0 eV; a = D^2/4 = 1.00 eV^2
one-site replacement, inversion minus formula = 1.1e-16 1/eV
test energy z = 0.30+0.20j eV, level difference = 3.0 eV
  Sigma from <t>=0 = 2.63626-2.35791j eV
  Sigma from cubic = 2.63626-2.35791j eV
  G from band sum = -0.17416-0.22410j 1/eV
  G from cubic = -0.17416-0.22410j 1/eV
level difference 1.0 eV:
  central DOS, formula = 0.27566 per eV per site
  central DOS, cubic = 0.27566 per eV per site
  outer edge = 2.2018 eV
  share of states within +/-0.3 eV, CPA = 0.1654
  same share, random-hopping matrix = 0.1658
  central level spacing of matrix = 0.0076 eV
level difference 2.0 eV (threshold):
  outer edge = 2.5981 eV
  DOS at 1e-06 eV, cubic = 0.002757 per eV per site
  DOS at 1e-06 eV, cube-root law = 0.002757 per eV per site
level difference 3.0 eV:
  inner critical point y = -1.67945 eV^2
  inner critical point u = 0.75535 eV
  inner edge, formula = 0.30559 eV; bisection = 0.30559 eV
  outer edge, formula = 3.0489 eV; matrix = 3.0570 eV
  gap, CPA = 0.6112 eV; matrix = 0.6269 eV
  pole strength of Sigma = 1.2500 eV^2
  states per site in upper subband = 0.5000
  A share of upper subband, CPA = 0.9444
  A share of upper subband, matrix = 0.9447
random-hopping matrix size = 1200 sites
gap / near-threshold law at kappa=1e-04: 0.999933
chain threshold sqrt(2)*D = 2.8284 eV
chain, level difference 2.6 eV:
  central DOS, CPA iteration = 0.10852 per eV per site
  central DOS, formula = 0.10850 per eV per site
chain, level difference 3.4 eV, window +/-0.1 eV:
  largest sampled CPA DOS, equiatomic alloy = 5.0e-05 per eV per site (broadening 1e-4 eV)
  chain length = 600 sites, A segment = 200 sites
  levels in window: isolated segment 13, full chain 26
no test failed
```
